# Lomer dislocations in (001) films: favoured by energy, barred from single-arm glide: a program that tests the result

```python
# Result under test: in a (001) diamond-cubic film the Lomer misfit dislocation
# has a lower equilibrium critical thickness than the 60-degree one, by more than
# the factor 2 - nu/2, but one threading segment cannot lay it down by glide.
# Symbols: a lattice parameter, b Burgers length, mu shear modulus, nu Poisson
# ratio, misfit = magnitude of biaxial strain, alpha core parameter.
# Line energy per length W = P ln(alpha h / b), h film thickness.
# Internal units: nm and GPa; GPa nm^2 is an energy per length.
# Local axes: x = [110] (relief), y = [001] (normal), z = [1-10] (line).
import itertools
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.optimize import brentq
from scipy.special import lambertw

a, mu, nu, misfit, alpha = 0.55, 60.0, 0.28, 0.01, 4.0
temperature, hour = 823.0, 3600.0
b = a / np.sqrt(2)
EV = 1e-18 / charge                       # GPa nm^3 in eV
axes = np.array([[1, 1, 0], [0, 0, np.sqrt(2)], [1, -1, 0]]) / np.sqrt(2)
lomer = a / 2 * np.array([1.0, 1.0, 0.0])
sixty = a / 2 * np.array([1.0, 0.0, 1.0])
partner = a / 2 * np.array([0.0, 1.0, -1.0])
assert np.allclose(sixty + partner, lomer)


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    c = c12 * np.einsum('ij,kl->ijkl', d, d)
    c += c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def energy_matrix(c):
    """Matrix B with P = b.B.b for a straight line along [1-10]."""
    total = np.zeros((3, 3))
    angles = np.arange(360) * 2 * np.pi / 360
    for w in angles:
        m = np.cos(w) * axes[0] + np.sin(w) * axes[1]
        n = -np.sin(w) * axes[0] + np.cos(w) * axes[1]

        def contract(p, q):
            return np.einsum('i,ijkl,l->jk', p, c, q)
        total += contract(m, m) - contract(m, n) @ np.linalg.solve(
            contract(n, n), contract(n, m))
    return total / len(angles) / (4 * np.pi)


def film_energy(c, relief):
    """Energy density after relief along [110], relaxed along the normal."""
    def density(normal_strain):
        strain = np.diag([misfit, misfit, normal_strain])
        strain = strain - relief * np.outer(axes[0], axes[0])
        return 0.5 * np.einsum('ij,ijkl,kl', strain, c, strain)
    low, mid, high = density(-1.0), density(0.0), density(1.0)
    slope, curvature = (high - low) / 2, high - 2 * mid + low
    return mid - slope**2 / (2 * curvature)


def misfit_stress(c):
    step = 1e-3
    return (film_energy(c, -step) - film_energy(c, step)) / (2 * step)


# Isotropic line energies and stress: definition against closed formula
lam = 2 * mu * nu / (1 - 2 * nu)
iso = cubic_tensor(lam + 2 * mu, lam, mu)
B = energy_matrix(iso)
P_L, P_60 = lomer @ B @ lomer, sixty @ B @ sixty
P_unit = mu * b**2 / (4 * np.pi * (1 - nu))
assert np.isclose(P_L, P_unit, rtol=1e-8)
assert np.isclose(P_60, P_unit * (1 - nu / 4), rtol=1e-8)
sigma = misfit_stress(iso)
assert np.isclose(sigma, 2 * mu * (1 + nu) / (1 - nu) * misfit, rtol=1e-8)


def line_stress(burgers, x, y):
    """Stress of a straight dislocation in an infinite isotropic solid."""
    bx, by, bz = burgers
    r2 = x * x + y * y
    D = mu / (2 * np.pi * (1 - nu)) / r2**2
    sxx = D * (-bx * y * (3 * x * x + y * y) + by * x * (x * x - y * y))
    syy = D * (bx * y * (x * x - y * y) + by * x * (x * x + 3 * y * y))
    sxy = D * (x * x - y * y) * (bx * x + by * y)
    sxz = -mu * bz * y / (2 * np.pi * r2)
    syz = mu * bz * x / (2 * np.pi * r2)
    return np.array([[sxx, sxy, sxz], [sxy, syy, syz], [sxz, syz, 0.0]])


def force_to_surface(burgers, depth, points=2000):
    """Force on a buried line from the loads that free the surface."""
    image = np.zeros((3, 3))
    for t in (np.arange(points) + 0.5) * np.pi / points - np.pi / 2:
        s = depth * np.tan(t)
        width = depth / np.cos(t)**2 * np.pi / points
        load = -line_stress(burgers, s, depth)[:, 1] * width
        r = np.hypot(s, depth)
        unit = np.array([-s / r, -depth / r, 0.0])
        image -= 2 / np.pi * (load @ unit) / r * np.outer(unit, unit)
        shear = -load[2] / (np.pi * r) * unit
        image[:, 2] += shear
        image[2, :] += shear
    return -(image @ burgers)[0]


for vector, prefactor in ((lomer, P_L), (sixty, P_60)):
    for depth in (5.0, 12.0):
        found = force_to_surface(axes @ vector, depth)
        assert np.isclose(found, prefactor / depth, rtol=1e-6)


def critical_thickness(prefactor, relief, stress, extra=0.0, core=alpha):
    """Upper zero of the formation energy per length."""
    def energy(h):
        return prefactor * np.log(core * h / b) + extra - stress * relief * h
    peak = prefactor / (stress * relief)
    assert energy(peak) > 0
    return brentq(energy, peak, 1e4)


def lambert_thickness(shape, cosine, strain):
    k = b * shape / (8 * np.pi * (1 + nu) * strain * cosine)
    return float((-k * lambertw(-b / (alpha * k), -1)).real)


b_L, b_60 = (axes @ lomer)[0], (axes @ sixty)[0]
h_L = critical_thickness(P_L, b_L, sigma)
h_60 = critical_thickness(P_60, b_60, sigma)
assert np.isclose(h_L, lambert_thickness(1, 1, misfit), rtol=1e-8)
assert np.isclose(h_60, lambert_thickness(1 - nu / 4, 0.5, misfit), rtol=1e-8)
assert h_60 / h_L > 2 - nu / 2
sweep = []
for strain in (0.005, 0.01, 0.02):
    scaled = sigma * strain / misfit
    pair = (critical_thickness(P_L, b_L, scaled),
            critical_thickness(P_60, b_60, scaled))
    assert pair[1] / pair[0] > 2 - nu / 2
    sweep.append((strain, *pair))


# Glide test: volume displaced per film height and per advance along the line
def displaced(burgers, lean):
    thread = axes[1] + lean * axes[0]
    return np.linalg.det(np.array([burgers, axes[2], thread]))


leans = np.linspace(-20, 20, 401)
assert np.allclose([abs(displaced(lomer, s)) for s in leans], b)
lean_1 = brentq(lambda s: displaced(sixty, s), -5, 5)
lean_2 = brentq(lambda s: displaced(partner, s), -5, 5)
for lean in (lean_1, lean_2):
    normal = np.cross(axes[2], axes[1] + lean * axes[0])
    normal /= np.linalg.norm(normal)
    assert np.allclose(np.abs(normal), 1 / np.sqrt(3))
wedge_width = abs(lean_1 - lean_2)        # per unit film thickness
step_height = abs((axes @ sixty)[1])
assert np.isclose(wedge_width * step_height, b)

# Resolved shear of the biaxial stress on all {111}<110> systems
planes = [np.array(p) for p in ((1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1))]
directions = [np.array(d) for d in ((1, 1, 0), (1, -1, 0), (1, 0, 1),
                                    (1, 0, -1), (0, 1, 1), (0, 1, -1))]
active, idle = [], []
for n, d in itertools.product(planes, directions):
    if n @ d == 0:
        schmid = abs(d @ np.diag([1, 1, 0]) @ n) / np.sqrt(6)
        (idle if d[2] == 0 else active).append(schmid)
assert len(idle) == 4 and len(active) == 8
assert np.allclose(idle, 0) and np.allclose(active, active[0])
assert active[0] > 0

# Explicit atom count in a slab one Burgers length thick (coordinates in a/4)
basis = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
basis += [(x + 1, y + 1, z + 1) for x, y, z in basis]
n_line, n_high, count = 3, 4, 0
for cell in itertools.product(range(-6, 7), range(-6, 7), range(-1, 6)):
    for site in basis:
        X, Y, Z = (4 * c + s for c, s in zip(cell, site))
        count += (0 <= X + Y < 4 and 0 <= X - Y < 4 * n_line
                  and 0 <= Z < 4 * n_high)
omega = a**3 / 8
assert np.isclose(count, b * (n_line * b) * (n_high * a) / omega)
atoms_per_nm = b * h_L / omega

# Reaction: radial force between the two 60-degree lines at several angles
own_plane = np.arctan2(1.0, lean_2)
expected = -mu * b**2 * (2 - nu) / (8 * np.pi * (1 - nu))
for angle in (own_plane, 0.0, 0.4, 2.3):
    for r in (2.0, 7.0):
        unit = np.array([np.cos(angle), np.sin(angle)])
        g = line_stress(axes @ sixty, *(r * unit)) @ (axes @ partner)
        radial = np.array([g[1], -g[0]]) @ unit
        assert np.isclose(radial * r, expected, rtol=1e-8)


# Driving forces on threading arms inside the window
def arm_forces(h):
    log = np.log(alpha * h / b)
    leader = sigma * b_60 * h - P_60 * log
    follower = sigma * b_60 * h - (P_L - P_60) * log
    return leader, follower


h_mid = 7.0
assert h_L < h_mid < h_60
leader, follower = arm_forces(h_mid)
assert leader < 0 < follower and leader + follower > 0
assert all(arm_forces(h)[1] > 0 for h in np.linspace(b, 50, 500))

# Neglected effects
c11, c12, c44 = 160.0, 60.0, 80.0
aniso = cubic_tensor(c11, c12, c44)
B_an, sigma_an = energy_matrix(aniso), misfit_stress(aniso)
h_L_an = critical_thickness(lomer @ B_an @ lomer, b_L, sigma_an)
h_60_an = critical_thickness(sixty @ B_an @ sixty, b_60, sigma_an)
assert h_L_an < h_60_an
h_L_2 = critical_thickness(P_L, b_L, sigma, core=2.0)
h_60_2 = critical_thickness(P_60, b_60, sigma, core=2.0)
assert h_L_2 < h_60_2
core_cost = sigma * b_L * h_60 - P_L * np.log(alpha * h_60 / b)
assert np.isclose(critical_thickness(P_L, b_L, sigma, core_cost), h_60)
surface_energy = 1.0                      # J/m^2, equal to GPa nm
step_cost = surface_energy * step_height
h_60_step = critical_thickness(P_60, b_60, sigma, step_cost)
h_pair_step = critical_thickness(P_L, b_L, sigma, 2 * step_cost)
assert h_L < h_pair_step < h_60 < h_60_step

fault_energy = 0.06                       # J/m^2, equal to GPa nm
partial_30 = a / 6 * np.array([2.0, -1.0, 1.0])
partial_90 = a / 6 * np.array([1.0, 1.0, 2.0])
assert np.allclose(partial_30 + partial_90, sixty)
repulsion = 2 * partial_30 @ B @ partial_90
slip_normal = np.array([1, 1, -1]) / np.sqrt(3)
plane_stress = np.diag([sigma, sigma, 0.0])
push_30 = abs(partial_30 @ plane_stress @ slip_normal)
push_90 = abs(partial_90 @ plane_stress @ slip_normal)
squeeze = (push_90 - push_30) / 2         # compressed film: 30-degree partial leads
closing = fault_energy + squeeze
split = repulsion / closing
split_gain = repulsion * np.log(split / b) - closing * (split - b)
h_60_split = critical_thickness(P_60, b_60, sigma, -split_gain)
assert split_gain > 0 and h_L < h_60_split < h_60

activation, D0 = 4.5, 1e-2                # eV, m^2/s
kT = boltzmann * temperature / charge
work_per_atom = sigma * omega * EV
diffusivity = D0 * np.exp(-activation / kT)
reach = np.sqrt(diffusivity * hour) * 1e9
reach_driven = reach * np.exp(work_per_atom / (2 * kT))
assert reach_driven < b

print(f"lattice parameter a = {a:.2f} nm; Burgers length b = {b:.4f} nm")
print(f"shear modulus = {mu:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"misfit strain = {100*misfit:.1f} %; core parameter alpha = {alpha:.0f}")
print(f"misfit stress magnitude = {sigma:.3f} GPa")
print(f"relieving component: Lomer {b_L:.4f} nm, 60-degree {b_60:.4f} nm")
print(f"energy prefactor P: Lomer {P_L*EV:.3f} eV/nm")
print(f"energy prefactor P: 60-degree {P_60*EV:.3f} eV/nm")
print(f"prefactor ratio 60-degree/Lomer = {P_60/P_L:.3f}")
print(f"length k: Lomer {P_L/(sigma*b_L):.3f} nm")
print(f"length k: 60-degree {P_60/(sigma*b_60):.3f} nm")
print(f"critical thickness: Lomer {h_L:.2f} nm")
print(f"critical thickness: 60-degree {h_60:.2f} nm")
print(f"thickness ratio = {h_60/h_L:.3f}; lower bound = {2-nu/2:.3f}")
for strain, low, high in sweep:
    print(f"misfit {100*strain:.1f} %: Lomer {low:.2f} nm, 60-deg {high:.2f} nm")
print(f"glide-plane lean s/h of the 60-degree arm = {lean_1:.4f}")
print(f"Schmid factor: b out of (001) {active[0]:.4f}; b in (001) {max(idle):.4f}")
print(f"slip systems: driven {len(active)}, undriven {len(idle)}")
print(f"explicit slab count = {count} atoms")
print(f"volume per atom = {omega:.5f} nm^3")
print(f"climb at Lomer thickness moves {atoms_per_nm:.1f} atoms per nm of line")
print(f"reaction, infinite solid: radial force times distance = {expected*EV:.3f} eV/nm")
print(f"arm forces at h = {h_mid:.1f} nm: leader {leader*EV:.2f} eV/nm")
print(f"  follower {follower*EV:.2f} eV/nm; pair {(leader+follower)*EV:.2f} eV/nm")
print(f"surface step height = {step_height:.3f} nm")
print(f"wedge width at h = {h_mid:.1f} nm: {wedge_width*h_mid:.2f} nm")
print(f"cubic constants C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"anisotropic: Lomer {h_L_an:.2f} nm, 60-degree {h_60_an:.2f} nm")
print(f"alpha = 2: Lomer {h_L_2:.2f} nm, 60-degree {h_60_2:.2f} nm")
print(f"extra Lomer core energy to cancel the gap = {core_cost*EV:.1f} eV/nm")
print(f"surface energy = {surface_energy:.1f} J/m^2")
print(f"energy of one surface step = {step_cost*EV:.2f} eV/nm")
print(f"with steps: 60-degree {h_60_step:.2f} nm, joined pair {h_pair_step:.2f} nm")
print(f"stacking-fault energy = {fault_energy:.3f} J/m^2")
print(f"misfit squeeze on the partials = {squeeze:.3f} J/m^2")
print(f"in uniform misfit stress: partial spacing = {split:.2f} nm; energy gain = {split_gain*EV:.2f} eV/nm")
print(f"60-degree thickness with this gain = {h_60_split:.2f} nm")
print(f"temperature = {temperature:.0f} K; thermal energy = {kT:.4f} eV")
print(f"misfit work per atom moved = {work_per_atom:.3f} eV")
print(f"diffusion: activation {activation:.1f} eV, prefactor {D0:.2f} m^2/s")
print(f"bulk diffusivity = {diffusivity:.1e} m^2/s; time = {hour:.0f} s")
print(f"diffusion length = {reach:.1e} nm; stress-aided {reach_driven:.1e} nm")
print("finished without a failed check")
```

It prints:

```
lattice parameter a = 0.55 nm; Burgers length b = 0.3889 nm
shear modulus = 60 GPa; Poisson ratio = 0.28
misfit strain = 1.0 %; core parameter alpha = 4
misfit stress magnitude = 2.133 GPa
relieving component: Lomer 0.3889 nm, 60-degree 0.1945 nm
energy prefactor P: Lomer 6.260 eV/nm
energy prefactor P: 60-degree 5.822 eV/nm
prefactor ratio 60-degree/Lomer = 0.930
length k: Lomer 1.209 nm
length k: 60-degree 2.249 nm
critical thickness: Lomer 4.68 nm
critical thickness: 60-degree 10.54 nm
thickness ratio = 2.249; lower bound = 1.860
misfit 0.5 %: Lomer 11.55 nm, 60-deg 24.95 nm
misfit 1.0 %: Lomer 4.68 nm, 60-deg 10.54 nm
misfit 2.0 %: Lomer 1.75 nm, 60-deg 4.25 nm
glide-plane lean s/h of the 60-degree arm = 0.7071
Schmid factor: b out of (001) 0.4082; b in (001) 0.0000
slip systems: driven 8, undriven 4
explicit slab count = 48 atoms
volume per atom = 0.02080 nm^3
climb at Lomer thickness moves 87.6 atoms per nm of line
reaction, infinite solid: radial force times distance = -5.384 eV/nm
arm forces at h = 7.0 nm: leader -6.77 eV/nm
  follower 16.25 eV/nm; pair 9.48 eV/nm
surface step height = 0.275 nm
wedge width at h = 7.0 nm: 9.90 nm
cubic constants C11, C12, C44 = 160, 60, 80 GPa
anisotropic: Lomer 6.67 nm, 60-degree 13.87 nm
alpha = 2: Lomer 3.49 nm, 60-degree 8.49 nm
extra Lomer core energy to cancel the gap = 25.2 eV/nm
surface energy = 1.0 J/m^2
energy of one surface step = 1.72 eV/nm
with steps: 60-degree 11.37 nm, joined pair 5.55 nm
stacking-fault energy = 0.060 J/m^2
misfit squeeze on the partials = 0.056 J/m^2
in uniform misfit stress: partial spacing = 2.87 nm; energy gain = 2.37 eV/nm
60-degree thickness with this gain = 9.35 nm
temperature = 823 K; thermal energy = 0.0709 eV
misfit work per atom moved = 0.277 eV
diffusion: activation 4.5 eV, prefactor 0.01 m^2/s
bulk diffusivity = 2.8e-30 m^2/s; time = 3600 s
diffusion length = 1.0e-04 nm; stress-aided 7.0e-04 nm
finished without a failed check
```
